# Exposure needed to saturate a surface with fast and slow sites: verification in Python

```python
"""
Result under test: a surface with 80 % fast sites and 20 % sites that react
100 times more slowly needs 100*ln(20)/ln(100) = about 65 times the exposure
of an all-fast surface to fill 99 % of all its sites.

Symbols
  exposure      time integral of precursor pressure
  D0            exposure that leaves a fraction 1/e of fast sites empty
  x             exposure divided by D0
  slow_fraction share of slow sites;  slowness = fast rate / slow rate
  empty_target  fraction of all sites still empty at the chosen saturation
Model: irreversible first-order filling of independent sites, one molecule per
site, flat surface, no depletion of the gas, one constant temperature.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

slow_fraction = 0.2
slowness = 100.0
empty_target = 0.01

# Round model parameters
molar_mass = 100.0          # g/mol
temperature = 500.0         # K
pressure = 0.1              # Torr
site_density = 5.0e18       # 1/m^2
reaction_probability = 1e-3  # bare all-fast surface

mass = molar_mass * 1e-3 / const.N_A
thermal_energy = const.k * temperature

# Flux on the surface: closed formula against velocity quadrature
flux_per_torr = const.torr / np.sqrt(2 * np.pi * mass * thermal_energy)
speed_scale = np.sqrt(thermal_energy / mass)
mean_inward = quad(
    lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
flux_quadrature = const.torr / thermal_energy * speed_scale * mean_inward
assert abs(flux_quadrature / flux_per_torr - 1) < 1e-8

# Closed exposures in Torr s
D0 = site_density / (reaction_probability * flux_per_torr)
x_fast = np.log(1 / empty_target)
x_mixed = slowness * np.log(slow_fraction / empty_target)
exposure_fast = D0 * x_fast
exposure_mixed = D0 * x_mixed
ratio = exposure_mixed / exposure_fast


def fill_surface(slow_share, pressure_of_time):
    """Integrate the rate equations in time until the target is reached."""
    def rates(t, state):
        empty_fast, empty_slow, _ = state
        p = pressure_of_time(t)
        hit_rate = flux_quadrature * p / site_density
        return [-reaction_probability * hit_rate * empty_fast,
                -reaction_probability / slowness * hit_rate * empty_slow,
                p]

    def reached(t, state):
        return state[0] + state[1] - empty_target
    reached.terminal = True
    reached.direction = -1
    solution = solve_ivp(rates, (0, 100), [1 - slow_share, slow_share, 0.0],
                         method="DOP853", rtol=1e-10, atol=1e-13,
                         max_step=0.05, events=reached, dense_output=True)
    assert len(solution.t_events[0]) == 1
    return solution


def steady(t):
    return pressure


def oscillating(t):
    return pressure * (1 + 0.8 * np.sin(2 * np.pi * t / 1.3))


run_fast = fill_surface(0.0, steady)
run_mixed = fill_surface(slow_fraction, steady)
run_pulsed = fill_surface(slow_fraction, oscillating)
ode_fast = run_fast.y_events[0][0][2]
ode_mixed = run_mixed.y_events[0][0][2]
ode_pulsed = run_pulsed.y_events[0][0][2]
assert abs(ode_fast / exposure_fast - 1) < 1e-6
assert abs(ode_mixed / exposure_mixed - 1) < 1e-6
assert abs(ode_pulsed / exposure_mixed - 1) < 1e-6
assert abs(ode_mixed / ode_fast - 65) < 0.5

# Filling of the slow sites alone when the whole surface reaches the target
slow_filled = 1 - run_mixed.y_events[0][0][1] / slow_fraction
assert abs(slow_filled - (1 - empty_target / slow_fraction)) < 1e-6


def empty_total(x):
    return ((1 - slow_fraction) * np.exp(-x)
            + slow_fraction * np.exp(-x / slowness))


# False plateau: coverage at one and two all-fast saturation exposures
plateau = []
for multiple in (1, 2):
    state = run_mixed.sol(multiple * exposure_fast / pressure)
    coverage = 1 - state[0] - state[1]
    assert abs(coverage - (1 - empty_total(multiple * x_fast))) < 1e-6
    plateau.append(coverage)
assert plateau[1] - plateau[0] < 0.02


def simulate_arrivals(slow_share, rng, sites=100000):
    """Random arrivals on single sites; returns arrivals per site needed.
    A fast empty site always reacts here, so arrivals per site equal x."""
    chance = np.ones(sites)
    chance[:int(round(slow_share * sites))] = 1 / slowness
    empty = np.ones(sites, dtype=bool)
    batch = sites // 100
    arrivals = 0
    while np.count_nonzero(empty) > empty_target * sites:
        struck = rng.integers(sites, size=batch)
        reacts = rng.random(batch) < chance[struck]
        empty[struck[reacts]] = False
        arrivals += batch
    return arrivals / sites


# Statistical error is about 1 % for this number of sites
rng = np.random.default_rng(12345)
mc_fast = simulate_arrivals(0.0, rng)
mc_mixed = simulate_arrivals(slow_fraction, rng)
assert abs(mc_fast / x_fast - 1) < 0.05
assert abs(mc_mixed / x_mixed - 1) < 0.05

# Shift of the root caused by the neglected fast sites, at high precision
mp.mp.dps = 400
w, eps, r = mp.mpf(1) / 5, mp.mpf(1) / 100, mp.mpf(100)
root = mp.findroot(
    lambda x: (1 - w) * mp.exp(-x) + w * mp.exp(-x / r) - eps, (299, 300))
shift = root - r * mp.log(w / eps)
predicted_shift = 8000 * mp.exp(-r * mp.log(w / eps))
assert abs(shift / predicted_shift - 1) < mp.mpf("1e-6")

# Ratio for several targets from numerical roots of the full equation
target_ratios = {}
for eps_value in (0.2, 0.1, 0.01, 0.001):
    x_root = brentq(lambda x: empty_total(x) - eps_value, 0, 2000,
                    xtol=1e-11)
    target_ratios[eps_value] = x_root / np.log(1 / eps_value)
    if eps_value < slow_fraction:
        formula = (slowness * np.log(slow_fraction / eps_value)
                   / np.log(1 / eps_value))
        assert abs(target_ratios[eps_value] / formula - 1) < 1e-8
ordered = list(target_ratios.values())
assert all(a < b for a, b in zip(ordered, ordered[1:]))
assert ordered[-1] < slowness

langmuir = 1e-6  # Torr s, by definition of the unit
print(f"slow-site fraction: {slow_fraction:.2f}")
print(f"fast/slow rate ratio: {slowness:.0f}")
print(f"molar mass: {molar_mass:.0f} g/mol")
print(f"temperature: {temperature:.0f} K")
print(f"pressure: {pressure:.2f} Torr")
print(f"site density: {site_density:.2e} 1/m^2")
print(f"fast reaction probability: {reaction_probability:.1e}")
print(f"mass of one molecule: {mass:.4e} kg")
print(f"flux at the chosen pressure: {flux_per_torr*pressure:.4e} 1/(m^2 s)")
print(f"D0: {D0:.4e} Torr s")
print(f"ln 100 = x all-fast: {x_fast:.4f}")
print(f"ln 20: {np.log(slow_fraction/empty_target):.4f}")
print(f"x mixed: {x_mixed:.2f}")
print(f"exposure all-fast, formula: {exposure_fast:.5f} Torr s")
print(f"exposure all-fast, rate equations: {ode_fast:.5f} Torr s")
print(f"exposure mixed, formula: {exposure_mixed:.4f} Torr s")
print(f"exposure mixed, rate equations: {ode_mixed:.4f} Torr s")
print(f"exposure mixed, oscillating pressure: {ode_pulsed:.4f} Torr s")
print(f"exposure all-fast: {exposure_fast/langmuir:.3e} langmuir")
print(f"exposure mixed: {exposure_mixed/langmuir:.3e} langmuir")
print(f"dose time all-fast: {exposure_fast/pressure:.4f} s")
print(f"dose time mixed: {exposure_mixed/pressure:.3f} s")
print(f"exposure ratio, formula: {ratio:.2f}")
print(f"exposure ratio, rate equations: {ode_mixed/ode_fast:.2f}")
print(f"x all-fast, random arrivals: {mc_fast:.2f}")
print(f"x mixed, random arrivals: {mc_mixed:.1f}")
print(f"exposure ratio, random arrivals: {mc_mixed/mc_fast:.1f}")
print(f"slow sites filled at the target: {100*slow_filled:.2f} %")
print(f"root shift from fast sites, in x: {mp.nstr(shift, 3)}")
print(f"mixed coverage at all-fast exposure: {100*plateau[0]:.2f} %")
print(f"mixed coverage at twice that exposure: {100*plateau[1]:.2f} %")
print(f"gain from doubling: {100*(plateau[1]-plateau[0]):.2f} points")
for eps_value, value in target_ratios.items():
    print(f"ratio for {100*(1-eps_value):.1f} % saturation: {value:.2f}")
print("verified")
```

It prints:

```
slow-site fraction: 0.20
fast/slow rate ratio: 100
molar mass: 100 g/mol
temperature: 500 K
pressure: 0.10 Torr
site density: 5.00e+18 1/m^2
fast reaction probability: 1.0e-03
mass of one molecule: 1.6605e-25 kg
flux at the chosen pressure: 1.5709e+23 1/(m^2 s)
D0: 3.1828e-03 Torr s
ln 100 = x all-fast: 4.6052
ln 20: 2.9957
x mixed: 299.57
exposure all-fast, formula: 0.01466 Torr s
exposure all-fast, rate equations: 0.01466 Torr s
exposure mixed, formula: 0.9535 Torr s
exposure mixed, rate equations: 0.9535 Torr s
exposure mixed, oscillating pressure: 0.9535 Torr s
exposure all-fast: 1.466e+04 langmuir
exposure mixed: 9.535e+05 langmuir
dose time all-fast: 0.1466 s
dose time mixed: 9.535 s
exposure ratio, formula: 65.05
exposure ratio, rate equations: 65.05
x all-fast, random arrivals: 4.59
x mixed, random arrivals: 301.2
exposure ratio, random arrivals: 65.6
slow sites filled at the target: 95.00 %
root shift from fast sites, in x: 6.31e-127
mixed coverage at all-fast exposure: 80.10 %
mixed coverage at twice that exposure: 81.75 %
gain from doubling: 1.65 points
ratio for 80.0 % saturation: 2.80
ratio for 90.0 % saturation: 30.10
ratio for 99.0 % saturation: 65.05
ratio for 99.9 % saturation: 76.70
verified
```
